# Why a GW level is a vertical, not an adiabatic, ionization energy

**Q:** I have a GW calculation for a molecule at its equilibrium geometry, and I want to compare the highest occupied level with a photoelectron spectrum. GW includes the relaxation of the system around the hole, because the interaction is screened. So minus the level should be the energy of the relaxed cation, and I should compare it with the first line of the band.

**A:** Two relaxations are being merged there. Ask first what the level approximates. Let the nuclei be clamped at a geometry $q$, with electronic Hamiltonian $H(q)$ and $N$-electron ground state $|N\rangle$ of energy $E_N(q)$. I use Hartree atomic units. For $t<0$ the Green function of an orbital with annihilation operator $c$ is

$$G(t)=i\langle N|c^\dagger e^{iHt}c\,e^{-iHt}|N\rangle=i\sum_s|\langle N-1,s|c|N\rangle|^2\,e^{i(E_{N-1,s}-E_N)t}.$$

The second form follows by inserting the eigenstates $s$ of the $(N-1)$-electron system. A level $\varepsilon$ appears as $e^{-i\varepsilon t}$, so

$$\varepsilon_s(q)=E_N(q)-E_{N-1,s}(q).$$

One Hamiltonian $H(q)$ propagates both states, so both energies belong to the same $q$. The remaining electrons are relaxed, since $|N-1,s\rangle$ is a true eigenstate of the cation. The nuclei are not. With $s$ the cation ground state, $I(q)=-\varepsilon(q)$ is the vertical ionization energy at $q$. Where an occupied level is compared with a spectral line or quoted as a positive energy below, this $I$ is meant. GW replaces the exact self-energy by an approximate one; it does not move the nuclei.

**Q:** But the screened interaction $W$ is a response. Could it not contain some of the nuclear response?

**A:** Not when it is built from electronic excitations at clamped nuclei, which is the case treated here. A two-site molecule with two electrons shows every ingredient. Each site has energy $e_0$, the hopping is $-t$, and two electrons on one site repel with energy $U$. The bonding and antibonding orbitals are $b=(1,1)/\sqrt2$ and $a=(1,-1)/\sqrt2$. In spin-restricted Hartree-Fock, used throughout, each site holds one electron, half of each spin, so the Hartree potential is $U$ and exchange contributes $-U/2$:

$$\varepsilon_b=e_0+\tfrac U2-t,\qquad \varepsilon_a=e_0+\tfrac U2+t .$$

The excitation $b\to a$ costs $\Delta=2t$ and has the site density $f=(\tfrac12,-\tfrac12)$, which is $1/\sqrt2$ times the normalized charge-transfer pattern $(1,-1)/\sqrt2$. Two spins, each with weight $\tfrac12$, give the polarizability for that pattern,

$$P(E)=2\cdot\tfrac12\cdot\frac{2\Delta}{E^2-\Delta^2}=\frac{2\Delta}{E^2-\Delta^2}.$$

In the random-phase approximation (RPA) the screened interaction is

$$W=\frac{U}{1-UP}=U\,\frac{E^2-\Delta^2}{E^2-\Delta^2-2U\Delta}=U+\frac{2U^2\Delta}{E^2-\Omega^2},$$

$$\Omega^2=\Delta^2+2U\Delta=4t^2+4Ut .$$

$\Omega$ is the RPA frequency of electronic charge sloshing between the sites. No nuclear mass or vibrational frequency enters it.

**Q:** And how does that become a level?

**A:** The correlation self-energy is the convolution $\Sigma_c(E)=\frac{i}{2\pi}\int G(E+\omega')\,W_c(\omega')\,d\omega'$, where $W_c=W-U$. For the orbital $b$, the intermediate state $b$ drops out: its density $(\tfrac12,\tfrac12)$ is uniform and has no overlap with the pattern that screens. For the intermediate state $a$ the matrix element is $f^TW_cf=\tfrac12\cdot2U^2\Delta/(\omega'^2-\Omega^2)$.

Take $E<\varepsilon_a$. The poles in $\omega'$ then lie in the second and fourth quadrants, so the contour can be turned counterclockwise onto the imaginary axis without crossing any. Put $\omega'=i\nu$ and $d=E-\varepsilon_a<0$. The part of $1/(d+i\nu)$ odd in $\nu$ integrates to zero, leaving $d/(d^2+\nu^2)$:

$$\Sigma_c(E)=-\frac1{2\pi}\int_{-\infty}^{\infty}\frac{d}{d^2+\nu^2}\,\frac{-U^2\Delta}{\nu^2+\Omega^2}\,d\nu
=\frac{U^2\Delta\,d}{2\pi}\,\frac{\pi}{|d|\,\Omega\,(|d|+\Omega)} .$$

Since $d/|d|=-1$ and $|d|+\Omega=-(d-\Omega)$,

$$\Sigma_c(E)=\frac{A}{E-\varepsilon_a-\Omega},\qquad A=\frac{U^2\Delta}{2\Omega}=\frac{U^2t}{\Omega}.$$

The quasiparticle equation is $E=\varepsilon_b+\Sigma_c(E)$. With $E=\varepsilon_b+x$ and $D=2t+\Omega$ it reads $x=A/(x-D)$, or $x^2-Dx-A=0$. The root that vanishes with $A$ is

$$x=\frac{D-\sqrt{D^2+4A}}2,\qquad I_{GW}=-(\varepsilon_b+x).$$

This is one-shot GW on Hartree-Fock, with the quasiparticle equation solved in full.

**Q:** Is there an exact value to hold it against?

**A:** Yes, within the model. The two-electron ground state mixes the covalent singlet, with one electron per site, and the even ionic state, with both on one site. Their energies are $2e_0$ and $2e_0+U$. Each normalized state has two components, and all four component pairs are connected by $-t$, so the coupling is $\tfrac12\cdot4(-t)=-2t$. The lower eigenvalue is $2e_0+\tfrac U2-\sqrt{U^2/4+4t^2}$. The cation has one electron in $b$, with energy $e_0-t$. Subtracting,

$$I_{\rm exact}=-e_0-t-\tfrac U2+\sqrt{\tfrac{U^2}4+4t^2}.$$

Take round model parameters $e_0=-0.30$, $t=0.10$ and $U=0.10$ hartree. Then $\varepsilon_b=-0.30+0.05-0.10=-0.350$, $\Omega=\sqrt{0.04+0.04}=0.2828$ and $A=0.001/0.2828=0.00354$ hartree². With $D=0.4828$ the shift is $x=-0.0072$, so

$$I_{GW}=0.3500+0.0072=0.3572\ \text{hartree}\quad(9.72\ \text{eV}).$$

The exact vertical value is 0.3562 hartree. GW is too high by 0.0011 hartree relative to it, and that is an electronic error. The closed GW formula was tested against a numerical imaginary-frequency integral, and the exact one against diagonalization, at three geometries.

**Q:** Fine, the level is vertical. Where does a vertical energy appear in a spectrum, if the molecule ends up in a vibrational state of the cation?

**A:** Let the molecule vibrate along one dimensionless coordinate $q$, with neutral Hamiltonian

$$H_0=\tfrac\omega2(p^2+q^2),$$

whose ground state $|0\rangle$ has energy $\omega/2$. Here $V_0=\omega q^2/2$ is the total neutral energy, measured from its minimum, with the repulsion of the cores included. By the definition of $I(q)$, the cation surface is $V_0(q)+I(q)$, so the cation Hamiltonian is $H_+=H_0+I(q)$.

Assume zero temperature, one isolated cation state, and an electronic transition amplitude that does not depend on $q$ (the Condon approximation). A cation vibrational state $|n_+\rangle$ of energy $E_n^+$ then gives a line at $E_n^+-\omega/2$ with weight $w_n=|\langle n_+|0\rangle|^2$. The weights sum to one, and the centroid of the band is

$$\sum_n w_n\left(E_n^+-\tfrac\omega2\right)=\langle0|H_+|0\rangle-\tfrac\omega2=\langle0|H_0+I(q)|0\rangle-\tfrac\omega2=\langle0|I(q)|0\rangle .$$

The first equality uses the completeness of the states $|n_+\rangle$; the last uses $\langle0|H_0|0\rangle=\omega/2$. The centroid is the vertical energy averaged over the zero-point motion of the neutral. If $I(q)=I_v+gq$, then $\langle0|q|0\rangle=0$ makes it equal to $I_v$, the vertical energy at the neutral minimum.

**Q:** So where is the first line?

**A:** For this linear $I(q)$, complete the square:

$$V_+(q)=\tfrac\omega2q^2+gq+I_v=\tfrac\omega2\left(q+\tfrac g\omega\right)^2+I_v-\frac{g^2}{2\omega}.$$

The cation has the same parabola, displaced to $q_+=-g/\omega$. Its minimum lies below the vertical point by the reorganization energy

$$\lambda=V_+(0)-V_+(q_+)=\frac{g^2}{2\omega}.$$

The frequencies are equal, so the zero-point energies cancel in the transition between the two vibrational ground states, the 0-0 line. It lies at $I_v-\lambda$. That is the adiabatic energy, and $I_{GW}$ at the neutral geometry lies above it by $\lambda$, apart from its own electronic error.

**Q:** Experimental bands have a clear maximum. Could I not simply compare with that?

**A:** That needs the intensities. The neutral ground state satisfies $(q+ip)|0\rangle=0$. The lowering operator of the displaced oscillator is $\beta=(q-q_++ip)/\sqrt2$, so $\beta|0\rangle=\alpha|0\rangle$ with $\alpha=-q_+/\sqrt2$. Write $|0\rangle=\sum_n c_n|n_+\rangle$. Since $\beta|n_+\rangle=\sqrt n\,|(n-1)_+\rangle$, comparing coefficients gives $\sqrt{n+1}\,c_{n+1}=\alpha c_n$, hence $c_n=c_0\,\alpha^n/\sqrt{n!}$. Normalization fixes $|c_0|^2=e^{-\alpha^2}$, and

$$w_n=e^{-S}\frac{S^n}{n!},\qquad S=\alpha^2=\frac{q_+^2}2=\frac{g^2}{2\omega^2}=\frac\lambda\omega,$$

with lines at $I_v-\lambda+n\omega$. The mean of $n$ is $S$, which puts the centroid at $I_v-\lambda+S\omega=I_v$, in agreement with the sum rule. The variance of $n$ is also $S$, so the rms width of the band is $\omega\sqrt S=|g|/\sqrt2$.

The ratio $w_{n+1}/w_n=S/(n+1)$ locates the strongest line: intensities grow as long as $n+1<S$. For $S<1$ the strongest line is the 0-0 line itself, so reading the maximum as the vertical energy would be wrong by all of $\lambda$. For large $S$ the 0-0 weight $e^{-S}$ becomes tiny, and the visible onset of a band may then lie above the adiabatic energy. In this equal-frequency model, as $S\to0$ at fixed $\omega$, $\lambda=S\omega$ vanishes and the 0-0 line and the centroid coincide.

**Q:** Let me see this with the GW level of your two-site molecule.

**A:** Let the coordinate be a stretch that weakens the hopping, $t(q)=0.10-0.010\,q$ hartree, used only where $t>0$, and take $\omega=0.005$ hartree. Around $q=0$, removing a bonding electron becomes easier as the bond stretches, so $g$ is negative. Differentiating $I_{GW}(q)$ numerically at $q=0$ gives $g=-0.00958$ hartree. Then

$$\lambda=\frac{(0.00958)^2}{2\times0.005}=0.0092\ \text{hartree}\quad(0.25\ \text{eV}),\qquad S=\frac{0.0092}{0.005}\approx1.84 .$$

The linear model predicts a 0-0 line at $0.3572-0.0092=0.3480$ hartree and an rms width of 0.0068 hartree.

The GW level is not strictly linear in $q$, so the vibrational states were also computed on the full surface $V_0(q)+I_{GW}(q)$. The first four lines are:

| $n$ | energy (hartree) | weight | Poisson weight |
|---|---|---|---|
| 0 | 0.3482 | 0.166 | 0.160 |
| 1 | 0.3532 | 0.297 | 0.293 |
| 2 | 0.3582 | 0.267 | 0.269 |
| 3 | 0.3633 | 0.161 | 0.164 |

The centroid is 0.3572 hartree, equal to the GW level at $q=0$ to the digits shown. The 0-0 line is at 0.3482 hartree (9.47 eV). The strongest line, $n=1$, lies 0.0040 hartree below the centroid. Onset, strongest line and centroid are three different energies here.

**Q:** Then I can get the adiabatic energy by relaxing the cation and running GW on the neutral molecule at that new geometry.

**A:** That overshoots. In the linear model the level there is

$$I(q_+)=I_v+gq_+=I_v-\frac{g^2}\omega=I_v-2\lambda .$$

The cation has gone down by $\lambda$, but the neutral has been forced up its own parabola by $\omega q_+^2/2=g^2/(2\omega)=\lambda$. The level is the difference at that one geometry, so it contains both changes. The adiabatic energy compares each species at its own minimum, and it is the mean of the two levels:

$$I_v-\lambda=\tfrac12\left[I(0)+I(q_+)\right].$$

On the full GW surface the relaxed geometry is $q_+=1.89$ and the level there is 0.3392 hartree. The mean, $(0.3572+0.3392)/2=0.3482$, differs by less than 0.0001 hartree from the minimum-to-minimum energy of 0.3481. The mean rule rests on the linearity of $I(q)$ and on the harmonic neutral surface. More generally, add $V_0(q_+)$, the energy of the distorted neutral above its minimum, to $I(q_+)$.

**Q:** How much harm does it do if I compare with the first line anyway, just to judge the method?

**A:** In this model the exact electronic surface can be given the same vibrational treatment, and its 0-0 line lies at 0.3476 hartree. The apparent error of GW against that line splits into

$$0.3572-0.3476=\underbrace{(0.3572-0.3562)}_{\text{electronic}}+\underbrace{(0.3562-0.3476)}_{\text{nuclear}} ,$$

or, from the unrounded values, $0.0096=0.0011+0.0086$ hartree up to rounding. The apparent error is about nine times the true vertical one.

The ranking of methods can change too. The Hartree-Fock level gives 0.3500 hartree, which is 0.0062 below the exact vertical energy but only 0.0024 above the exact 0-0 line. Judged by the first line, Hartree-Fock would look better than GW; judged by the quantity both levels stand for, GW is better. The apparent success comes from an electronic error that partly cancels the missing nuclear relaxation. The cancellation needs a level that lies below the vertical energy, as Hartree-Fock does in this model; in molecules such as H$_2$O or CO the Hartree-Fock level lies above it, and the two errors then add.

**Q:** You assumed equal frequencies. A bonding electron has been removed, so the cation could well be softer.

**A:** Then the centroid itself moves. Let $I(q)=I_v+gq+\tfrac12cq^2$ with $\omega+c>0$. In the neutral ground state $\langle q^2\rangle=\tfrac12$, so

$$\text{centroid}=I_v+\frac c4 .$$

The cation potential is $\tfrac12(\omega+c)q^2+gq+I_v$. Its minimum is at $q_+=-g/(\omega+c)$, with energy $I_v-g^2/[2(\omega+c)]$. The equations of motion about it, $\dot q=\omega p$ and $\dot p=-(\omega+c)(q-q_+)$, give the frequency $\omega_+=\sqrt{\omega(\omega+c)}$. The zero-point energies no longer cancel:

$$E_{0\text{-}0}=I_v-\frac{g^2}{2(\omega+c)}+\frac{\omega_+-\omega}2 .$$

In this model, where both surfaces are parabolas, a softer cation has $c<0$ and a centroid below $I_v$. On real surfaces $c$ is the curvature of $I(q)$ at the neutral geometry, and its sign cannot be read from the cation's own frequency: H$_2^+$ vibrates much more slowly than H$_2$, yet it is compressed at the H$_2$ bond length, more strongly curved there than the neutral, and $c$ is positive. On the GW surface of the example $c$ is positive and small, 0.00005 hartree, and the centroid shift is about 0.00001 hartree, as $c/4$ predicts. A harder test used $c=0.0025$ hartree, half of $\omega$. The summed lines then gave a centroid 0.000625 hartree above $I_v$, which is $c/4$, and the 0-0 line moved to 0.3517 hartree, in agreement with the formula.

**Q:** When would you distrust the whole picture?

**A:** The relation between the level and the geometry does not depend on the oscillator: a level computed at clamped nuclei stands for a vertical energy whatever the surfaces look like. The translation into a spectrum is what can fail. If the cation surface is strongly anharmonic or dissociative, $\lambda=g^2/(2\omega)$ and the Poisson weights lose their basis, though the centroid remains $\langle0|I(q)|0\rangle$ under the Condon approximation, with any continuum included in the sum. If the transition amplitude varies with $q$, the weights are distorted and the centroid in general shifts. If two cation states lie close together and are mixed by the vibration, the lines no longer belong to a single cation surface, and the derivation above, which assumes one isolated state, does not apply.

**Q:** And for the lowest empty level, does the correction have the same sign?

**A:** The energy of the charged species still drops, but the affinity is defined the other way round. Let $A_v+hq$ be the energy released when an electron is attached to a bound anion state at clamped $q$. The anion surface is $\tfrac\omega2q^2-A_v-hq$, with its minimum at $q=h/\omega$ and energy $-A_v-h^2/(2\omega)$. The adiabatic affinity is therefore $A_v+h^2/(2\omega)$, larger than the vertical one, while the adiabatic ionization energy is smaller. With equal frequencies, the vertical gap $I_v-A_v$ exceeds the adiabatic gap by the sum of the two reorganization energies; if the frequencies differ, the changes in zero-point energy enter as well.

**Q:** So for my molecule I should integrate the band and compare its centroid with the level.

**A:** Yes, if the neutral molecule starts in its vibrational ground state, the band belongs to one electronic state and is resolved well enough to integrate, and the Condon approximation holds. The centroid is then $\langle0|I(q)|0\rangle$. For the quadratic $I(q)$ above, it differs from $I_v$ at the neutral minimum by $g\langle0|q|0\rangle+\tfrac c2\langle0|q^2|0\rangle$. For a harmonic neutral surface this is $c/4$; an anharmonic one can change both averages, although $\langle0|q|0\rangle$ stays zero if the surface is even in $q$. A real bond stretch is not even in $q$, and for light atoms the term $g\langle0|q|0\rangle$ can outweigh $c/4$: in H$_2$ the centroid lies more than 0.1 eV below $I_v$. In such cases average $I(q)$ over the zero-point motion before comparing. If only the 0-0 line is known, compute the cation's relaxation energy and subtract it from $I_{GW}$, with the change in zero-point energy added, before comparing. The numerical output below gives the values used here to more digits.

## Values computed for the example and the checks

```
site energy e0: -0.300 hartree
hopping t0: 0.100 hartree
repulsion U: 0.100 hartree
hopping slope a: 0.010 hartree
vibrational quantum omega: 0.005 hartree
Hartree-Fock bonding level: -0.350000 hartree
RPA frequency Omega: 0.282843 hartree
self-energy strength A: 0.003536 hartree^2
quasiparticle shift x: -0.007215 hartree
GW vertical ionization energy I_v: 0.357215 hartree
GW vertical ionization energy I_v: 9.720 eV
exact vertical ionization energy: 0.356155 hartree
GW minus exact, vertical: 0.001059 hartree
linear coupling g: -0.009580 hartree
curvature c of I(q): 0.0000493 hartree
reorganization energy lam = g^2/(2 omega): 0.009177 hartree
reorganization energy lam: 0.250 eV
Huang-Rhys factor S: 1.8355 (no unit)
linear model: relaxed coordinate -g/omega: 1.9160 (no unit)
linear model: 0-0 line I_v - lam: 0.348037 hartree
linear model: centroid from summed lines: 0.357215 hartree
linear model: rms width from summed lines: 0.006774 hartree
linear model: level at relaxed geometry: 0.338860 hartree
GW surface, lines n: energy (hartree), weight, Poisson weight
  n=0: 0.348156  0.1657  0.1595
  n=1: 0.353191  0.2972  0.2928
  n=2: 0.358227  0.2672  0.2687
  n=3: 0.363263  0.1606  0.1644
  n=4: 0.368300  0.0725  0.0754
  n=5: 0.373337  0.0262  0.0277
GW surface: centroid: 0.357227 hartree
GW surface: centroid minus I_v: 0.0000124 hartree
GW surface: predicted shift c/4: 0.0000123 hartree
GW surface: 0-0 line: 0.348156 hartree
GW surface: 0-0 line: 9.474 eV
GW surface: strongest line is n=1
GW surface: centroid minus strongest line: 0.004036 hartree
GW surface: relaxed coordinate: 1.8936 (no unit)
GW surface: minimum-to-minimum energy: 0.348138 hartree
GW surface: I_v minus minimum-to-minimum: 0.009077 hartree
GW level at relaxed geometry: 0.339173 hartree
mean of GW levels at the two minima: 0.348194 hartree
exact surface: centroid: 0.356184 hartree
exact surface: 0-0 line: 0.347601 hartree
GW I_v minus exact centroid: 0.001030 hartree
GW I_v minus exact 0-0 line (false error): 0.009613 hartree
unequal-frequency test: curvature c: 0.0025 hartree
unequal-frequency test: centroid minus I_v: 0.000625 hartree
unequal-frequency test: 0-0 line: 0.351658 hartree
```
